POWER-LAW LOCALISATION IN A UNIFORM ELECTRIC FIELD: SOLUTION KEY

PROBLEM

An electron moves along a single-mode semiconductor wire with short-range disorder. A uniform field pushes it towards positive x.

(a) Find the local growth rate of a solution of the wave equation.
(b) Find the mean logarithm of the transmission of a length L.
(c) Find the decay law of the localised solution, and the fields for which it is normalisable.
(d) Evaluate the results for a model wire.

PREMISES AND CONVENTIONS

The electron is non-interacting and phase-coherent, with a parabolic band of effective mass m. Energies are multiplied by 2m/ħ², so that

H = −d²/dx² − Fx + V(x),  ⟨V⟩ = 0,  ⟨V(x)V(x′)⟩ = 2D δ(x−x′),

with V Gaussian, F > 0 and D > 0. The energy E > 0 is fixed before the disorder is drawn. The region considered is x ≥ 0, and k(x) = √(E + Fx) is the local wave number.

For (b), disorder and tilt fill 0 < x < L. The potential is constant outside: 0 on the left and −FL on the right. T is transmitted flux over incident flux.

(a) LOCAL GROWTH RATE

Step 1. Amplitude and phase. For a real solution ψ define

a = √k ψ = R sin θ,  b = ψ′/√k = R cos θ.

Write V dx = √(2D) dB, with B a standard Brownian motion. Since k′ = F/(2k), the equation ψ″ = (V − k²)ψ becomes

da = [Fa/(4k²) + kb] dx,
db = [−Fb/(4k²) − ka] dx + (√(2D)/k) a dB.

The noise enters b and multiplies a, so its matrix squares to zero. The Itô and Stratonovich readings therefore coincide. The Itô reading is used below.

Step 2. Itô's formula. The second-order term for a function g(a,b) is (Da²/k²) ∂²g/∂b². With g = ln R = ½ ln(a² + b²) this gives

d ln R = μ dx + (√(2D)/(2k)) sin 2θ dB,
μ = D/(4k²) − [(F + 2D)/(4k²)] cos 2θ + [D/(4k²)] cos 4θ.  (1)

With g = θ it gives

dθ = [k + (F/(4k²)) sin 2θ + (D/k²) sin²θ sin 2θ] dx − (√(2D)/k) sin²θ dB.  (2)

The non-oscillating part of μ is the local growth rate

γ(x) = D/(4k²) = D/[4(E + Fx)].

Step 3. Bound on the oscillating terms. For n = 2 and n = 4 let Jₙ = ∫₀ᴸ ⟨cos nθ⟩ k⁻² dx. By (2) and Itô's formula, the drift of sin nθ/(nk³) is

cos nθ/k² + k⁻⁵ { cos nθ [(F/4) sin 2θ + D sin²θ sin 2θ] − nD sin⁴θ sin nθ − (3F/(2n)) sin nθ }.  (3)

For both n the braces are at most F + 5D in magnitude. The boundary values of sin nθ/(nk³) contribute at most E^(−3/2), and

∫₀^∞ k⁻⁵ dx = 2/(3F E^(3/2)).

Averaging removes the noise integral, whose integrand is bounded. Hence

|Jₙ| ≤ [1 + 2(F + 5D)/(3F)] E^(−3/2) = 5(F + 2D)/(3F E^(3/2)).

Integrating the mean of (1) gives, for every initial phase,

⟨ln[R(L)/R(0)]⟩ = (D/4F) ln(1 + FL/E) + δ,
|δ| ≤ 5(F + 3D)(F + 2D)/(12 F E^(3/2)).  (4)

The logarithm comes from ∫₀ᴸ dx/(E + Fx) = (1/F) ln(1 + FL/E). The bound on δ does not depend on L.

(b) TRANSMISSION

Step 4. T from the transfer matrix. Let M be the real matrix that carries (a,b) from 0 to L. The drift matrix is traceless and the noise matrix squares to zero with zero trace, so det M = 1. In the outer regions a wave ψ = k^(−1/2)(A e^(ikx) + B₋ e^(−ikx)) carries flux proportional to |A|² − |B₋|². With phases absorbed in the amplitudes, a = A + B₋ and b = i(A − B₋).

An incident wave of unit amplitude gives M(1 + r, i(1 − r))ᵀ = t(1, i)ᵀ. Apply M⁻¹ and take the right-moving component (a − ib)/2:

1/t = ½[M₁₁ + M₂₂ + i(M₂₁ − M₁₂)],
1/T = ¼[Tr(MᵀM) + 2].

Let σ and 1/σ be the singular values of M. Then 1/T = ¼(σ + 1/σ)².

Step 5. T from the growth of R. Average ln[R(L)/R(0)] uniformly over the initial phase. By the singular value decomposition this is the mean over φ of ln|σ cos φ + iσ⁻¹ sin φ|, and

σ cos φ + iσ⁻¹ sin φ = ½ e^(iφ)(σ + 1/σ)[1 + q e^(−2iφ)],  q = (σ² − 1)/(σ² + 1).

Since |q| < 1, the function ln|1 + qz| is harmonic in the closed unit disc. Its mean over the unit circle is its value at z = 0, which is zero. The phase average is therefore ln[½(σ + 1/σ)] = −½ ln T. Equation (4) holds for every initial phase, so

⟨ln T⟩ = −(D/2F) ln(1 + FL/E) + δ_T,
|δ_T| ≤ 5(F + 3D)(F + 2D)/(6 F E^(3/2)).  (5)

The geometric-mean transmission thus falls as the power L^(−D/2F) at large L.

(c) DECAYING SOLUTION AND NORMALISATION

Step 6. Growth in a single sample. The noise integral in (1) has quadratic variation at most (D/2F) ln(1 + Fx/E). By the strong law for martingales, its ratio to ln x tends to zero with probability one. The oscillating terms stay bounded in each sample: in (3) the deterministic remainders are integrable, and the added noise integral has variation at most 2D∫k⁻⁸ dx, which is finite. Hence, for a fixed initial phase,

R(x) = x^(D/4F + o(1)) with probability one.

Step 7. Construction of the decaying solution. Let u = R(sin θ, cos θ) with R(0) = 1 and initial phase θ₀. The vector w = ∂u/∂θ₀ obeys the same linear equations. Because det(u,w) is conserved, ∂θ/∂θ₀ = 1/R². With c = ∂ln R/∂θ₀,

w = cu + R⁻¹(cos θ, −sin θ).

Differentiating (1) with respect to θ₀ gives

dc = R⁻² { [(F + 2D)/(2k²)] sin 2θ − (D/k²) sin 4θ } dx + R⁻² (√(2D)/k) cos 2θ dB.

By Step 6 the drift beyond x contributes at most x^(−D/2F + o(1)). The noise term has remaining variation at most x^(−D/F + o(1)). Written as a time-changed Brownian path, which is Hölder continuous with every exponent below ½, it also contributes at most x^(−D/2F + o(1)). So c tends to a limit c∞, and

d = w − c∞u = (c − c∞)u + R⁻¹(cos θ, −sin θ)

is a solution with |d| ≤ x^(−D/4F + o(1)). Since |det(u,d)| = 1, also |d| ≥ 1/R. Therefore |d| = x^(−D/4F + o(1)).

Step 8. Return to ψ. Since ψ = a/√k and k grows as x^(1/2), the envelope of the decaying solution is

|ψ| ~ x^(−1/4 − D/4F),  (6)

up to a factor x^(o(1)). The part x^(−1/4) comes from the acceleration, the rest from the disorder.

Step 9. Normalisation. The envelope of |ψ|² falls as x^(−1/2 − D/2F). Its integral to infinity converges if 1/2 + D/(2F) > 1, that is, if F < D. For the pure power,

∫₁^∞ y^(−1/2 − D/2F) dy = 2F/(D − F)  (F < D).

For F > D the zeros of ψ must be shown not to rescue convergence. Divide the axis into cells on which ∫k dx = π. Since ∫k dx = 2k³/(3F) + constant, k³ grows in proportion to the cell number j. Within a cell the transfer matrix differs from a rotation by a drift term of order (F + D)/k³ and by noise of variance of order D/k³, which falls as 1/j. The probability that the noise exceeds a fixed threshold is then at most of order e^(−Cj), with C > 0. By the Borel–Cantelli lemma the deviation tends to zero with probability one. Every solution then has nearly constant amplitude across a distant cell, and sin²θ averages to ½ there. The integral of ψ² diverges with that of its envelope.

Hence, with probability one at the chosen E, a normalisable solution exists for F < D and none exists for F > D. For F < D it is an eigenstate of the half-line problem whose boundary condition at x = 0 it satisfies. At F = D the exponent alone does not decide.

(d) NUMERICAL ILLUSTRATION

Restore units with a disorder potential v, where ⟨v(x)v(x′)⟩ = 2S δ(x−x′), a field 𝓔 and an entrance kinetic energy ε:

E = 2mε/ħ²,  F = 2me𝓔/ħ²,  D = (2m/ħ²)² S.

The condition F < D becomes 𝓔 < 𝓔c = 2mS/(eħ²).

Take a model semiconductor wire with an assumed effective mass of 0.1 free-electron masses and an assumed disorder strength S = 3 meV² nm. The problem sets ε = 20 meV, 𝓔 = 40 V/cm and L = 10000 nm.

Scaled quantities:
E = 0.0525 nm⁻²
F = 1.05 × 10⁻⁵ nm⁻³
D = 2.07 × 10⁻⁵ nm⁻³
D/F = 1.97
1 + FL/E = 3.00

Transmission, from (5):
⟨ln T⟩ = −(D/2F) ln(1 + FL/E) = −1.08, with |δ_T| ≤ 0.025.
The geometric-mean transmission from the leading term is exp⟨ln T⟩ = 0.339.

Localisation, from (6):
The envelope of |ψ| falls as x to the power −0.742, and that of |ψ|² as x to the power −1.48.
The threshold field is 𝓔c = 78.7 V/cm. The applied field lies below it, so the decaying solution of this model wire, with the tilt and disorder continued to infinity, is normalisable.